# False interface-state density from a phase error in MOS admittance measurements

**Question.** An admittance bridge misreads the phase of an MOS capacitor by 1 mrad. The measured capacitance, at the bias where interface states are sought, is 0.5 µF/cm². How large an interface-state density does the conductance method report when there are no interface states at all? How does the answer scale, and what happens to it when the oxide capacitance is removed from the data?

**Answer.** The false density is about $8\times10^{9}$ cm⁻² eV⁻¹ before the oxide correction. It is proportional to the phase error and to the measured capacitance. The correction enlarges it by a factor that depends on the ratio of the measured capacitance to the oxide capacitance, and for a 3 nm oxide the result is about $2.4\times10^{10}$ cm⁻² eV⁻¹. The derivation needs two parts: the conductance that the phase error creates, and the rule that turns a conductance into a density of states.

### The conductance created by the phase error

Let all admittances be per unit area, with time dependence $e^{j\omega t}$. The true admittance is $Y=G+j\omega C$. A phase error $\delta$, in radians, is taken positive when the instrument reports $Y'=Ye^{-j\delta}$. Multiplying out,

$$Y'=(G+j\omega C)(\cos\delta-j\sin\delta),$$

and the real part is

$$G'=G\cos\delta+\omega C\sin\delta .$$

A capacitor without loss has $G=0$. For small $\delta$ it therefore shows

$$\frac{G'}{\omega}\simeq\delta\,C .$$

The current of an ideal capacitor leads the voltage by a quarter period. If the reading falls short of that quarter period by $\delta$, a fraction $\delta$ of the capacitive current appears in phase with the voltage, as if power were dissipated. The capacitance itself changes by the relative amount $1-\cos\delta\simeq\delta^2/2$, which is $5\times10^{-7}$ at 1 mrad. A correct-looking capacitance is therefore no evidence of a correct phase.

With $C=C_m=0.5$ µF/cm²,

$$\frac{G'}{\omega}=10^{-3}\times0.5\ \mu\mathrm{F/cm^2}=0.5\ \mathrm{nF/cm^2}.$$

### What a real density of states would show

Consider p-type silicon in depletion, where interface states exchange holes with the valence band. Let $f$ be the probability that a state holds a hole, $p_s$ the hole density at the surface, $c$ the capture coefficient and $e$ the emission rate. Then

$$\frac{df}{dt}=c\,p_s(1-f)-e f .$$

In equilibrium the two terms cancel, so $e=c\,p_s(1-f_0)/f_0$. Define $\tau=1/(c\,p_s)$ with the equilibrium $p_s$.

A small alternating change $\tilde\psi$ of the band bending changes the hole density by the relative amount $a=-\tilde\psi/V_T$, where $V_T=kT/q$. The emission rate stays fixed because the state moves together with the band edge at the surface. To first order,

$$j\omega\tilde f=\frac{a(1-f_0)}{\tau}-\left(\frac1\tau+e\right)\tilde f .$$

Since $1/\tau+e=(1/\tau)[1+(1-f_0)/f_0]=1/(\tau f_0)$, solving for $\tilde f$ gives

$$\tilde f=a\,\frac{f_0(1-f_0)}{1+j\omega\tau f_0}.$$

The gate must supply the opposite of the charge $q\tilde f$ stored in each state. The current per state is $-j\omega q\tilde f$, and dividing by $\tilde\psi$ removes the minus sign in $a$. Let $D$ be the density of states in cm⁻² eV⁻¹ and $U$ the energy in eV. The states in $dU$ contribute

$$dY_t=j\omega qD\,\frac{f_0(1-f_0)}{V_T}\,\frac{dU}{1+j\omega\tau f_0}.$$

The equilibrium occupancy is a Fermi function, for which $|df_0/dU|=f_0(1-f_0)/V_T$. If $D$ and $c$ vary little over a few $kT$, the energy integral becomes an integral over occupancy:

$$Y_t=j\omega qD\int_0^1\frac{df_0}{1+j\omega\tau f_0}
=\frac{qD}{\tau}\ln(1+j\omega\tau).$$

Put $x=\omega\tau$. The logarithm has real part $\tfrac12\ln(1+x^2)$ and imaginary part $\arctan x$. The conductance $G_p$ of the states therefore obeys

$$\frac{G_p}{\omega}=qD\,\frac{\ln(1+x^2)}{2x},$$

and they add a capacitance $qD\arctan(x)/x$. At low frequency the states follow the voltage and lose little energy per cycle. At high frequency they hardly respond. The loss has a maximum between these limits. Setting the derivative to zero gives

$$\frac{2x^2}{1+x^2}=\ln(1+x^2),$$

whose positive root, found numerically, is $x=1.98$. Inserting the condition into the loss function gives its height as $x/(1+x^2)=0.402$. Hence

$$D=\frac{K}{q}\left(\frac{G_p}{\omega}\right)_{\rm peak},\qquad K=\frac1{0.4024}=2.485,$$

or 2.5 to two figures. The temperature has dropped out of $K$; it remains in $\tau$ and so in the peak frequency.

### The estimate before oxide correction

If the false conductance is put into this rule without removing the oxide,

$$D_{\rm raw}=\frac{K\,\delta\,C_m}{q}.$$

With $q$ in coulombs, F/cm² divided by C is cm⁻² V⁻¹, which is numerically cm⁻² eV⁻¹ for singly charged states. The numbers are

$$D_{\rm raw}=\frac{2.485\times0.5\times10^{-9}}{1.602\times10^{-19}}
=7.8\times10^{9}\ \mathrm{cm^{-2}\,eV^{-1}} .$$

At fixed $C_m$, a phase error of 0.1 mrad gives one tenth of this. At fixed $\delta$, halving $C_m$ halves it. The gate area cancels, because the false conductance and the capacitance both grow with area. A larger capacitor helps if it improves the phase accuracy of the instrument, but not otherwise.

### Removing the oxide

The states respond to the band bending, not to the full gate voltage. The oxide capacitance $C_{ox}$ is in series with the silicon, so the admittance wanted is

$$Y_c=\left(\frac1Y-\frac1{j\omega C_{ox}}\right)^{-1}.$$

For a capacitor free of states, let $C_s$ be the silicon capacitance. Then

$$\frac1{C_m}=\frac1{C_s}+\frac1{C_{ox}} .$$

The instrument reports $Y'=j\omega C_me^{-j\delta}$, so that

$$\frac1{Y_c}=\frac1{j\omega}\left(\frac{e^{j\delta}}{C_m}-\frac1{C_{ox}}\right)
\simeq\frac1{j\omega}\left(\frac1{C_s}+\frac{j\delta}{C_m}\right).$$

Inverting to first order in $\delta C_s/C_m$,

$$Y_c\simeq j\omega C_s\left(1-j\delta\frac{C_s}{C_m}\right)
=j\omega C_s+\omega\delta\frac{C_s^2}{C_m}.$$

The false loss is now $G_p/\omega=\delta C_s^2/C_m$. The series relation gives $C_s/C_m=1+C_s/C_{ox}$ and also $C_s=C_m/(1-C_m/C_{ox})$. The corrected false density can thus be written in two ways:

$$D_{\rm false}=\frac{K\delta}{q}\,\frac{C_m}{(1-C_m/C_{ox})^2}
=\frac{K\delta}{q}\,C_s\left(1+\frac{C_s}{C_{ox}}\right).$$

One factor $C_s/C_m$ enters because the whole phase error is assigned to the silicon, which carries only part of the voltage. The other enters because the silicon capacitance is larger than the measured one.

The second form shows the limits at fixed $C_s$. If $C_{ox}\gg C_s$, the measured capacitance is nearly $C_s$ and the correction does little: $D_{\rm false}\to K\delta C_s/q$. If $C_{ox}\ll C_s$, the oxide dominates the measurement and $D_{\rm false}\to K\delta C_s^2/(qC_{ox})$. A thinner oxide at the same $C_s$ therefore raises the raw error, through $C_m$, but lowers the corrected one. The expansion requires $\delta C_s/C_m$ to be small. For 1 mrad and a 3 nm oxide on silicon with $2\times10^{18}$ acceptors per cm³, this holds even in strong accumulation: at an oxide field of 10 MV/cm, a classical calculation with Boltzmann statistics gives about 0.06. The surface is strongly degenerate at that field, so this is an overestimate; Fermi–Dirac statistics with a band density of $3\times10^{19}$ cm⁻³ give about 0.02. The practical difficulty there is a different one. As $C_m$ approaches $C_{ox}$, the difference $1/C_m-1/C_{ox}$ becomes small, and a slight error in $C_{ox}$ changes the extracted $C_s$ strongly.

### A capacitor with a 3 nm oxide

Take 3 nm of SiO₂ on p-type silicon with $N=2\times10^{18}$ acceptors per cm³ at 300 K, and relative permittivities of 3.9 and 11.7. The oxide capacitance is 1.151 µF/cm². With $C_m=0.5$ µF/cm²,

$$C_s=\frac{0.5\times1.151}{1.151-0.5}=0.884\ \mu\mathrm{F/cm^2}.$$

The oxide correction multiplies the false loss by $(0.884/0.5)^2=3.13$, so

$$D_{\rm false}=3.13\times7.76\times10^9=2.4\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}} .$$

The frequency at which real states would peak follows from the band bending $\psi_s$. With full ionisation the charge density at band bending $\psi$ is $qN(1-e^{-\psi/V_T})$. Integrating Poisson's equation once gives the depletion charge per area $Q$ through $Q^2=2\varepsilon_s\int_0^{\psi_s}qN(1-e^{-\psi/V_T})\,d\psi$, where $\varepsilon_s$ is the permittivity of silicon. Dropping the terms in $e^{-\psi_s/V_T}$,

$$Q=\sqrt{2q\varepsilon_sN(\psi_s-V_T)},\qquad
C_s=\frac{dQ}{d\psi_s}=\sqrt{\frac{q\varepsilon_sN}{2(\psi_s-V_T)}} .$$

Solving for the band bending,

$$\psi_s=V_T+\frac{q\varepsilon_sN}{2C_s^2}=0.026+0.212=0.238\ \mathrm V .$$

The neglected exponential is $10^{-4}$. The surface hole density is $Ne^{-\psi_s/V_T}=2.0\times10^{14}$ cm⁻³. The capture coefficient is a cross section times a thermal speed. With rough values of $10^{-16}$ cm² and $10^7$ cm/s, $\tau=5.0$ µs and the peak lies at $1.98/(2\pi\tau)=63$ kHz. The cross section could well differ by a factor of ten, which would move this frequency by the same factor. At a fixed phase error it would not change the false density.

### What the error does to a real signal

Suppose the interface has a true density of $2\times10^{10}$ cm⁻² eV⁻¹. For a small rotation of a general admittance, $1/Y$ changes by $j\delta/Y$. Since $1/Y_c$ changes by the same amount,

$$\Delta Y_c=-Y_c^2\,\frac{j\delta}{Y}.$$

With $Y_c\simeq j\omega C_s$ and $Y\simeq j\omega C_m$ this is again $\omega\delta C_s^2/C_m$. The states alter $Y_c$ by a relative amount of order $qD/C_s=0.4\%$, so the false part adds to the true one almost independently of it.

Calculating the complete network over frequency, rotating it by the phase error, removing the oxide and applying $K$ to the maximum of $G_p/\omega$ gives $4.4\times10^{10}$ cm⁻² eV⁻¹ for $+1$ mrad. For $-1$ mrad it gives $-4\times10^9$ cm⁻² eV⁻¹. A negative density is impossible and reveals the error. A smaller negative phase error would leave a positive density that is too low. The peak height alone then gives no warning, but $G_p/\omega$ still turns negative far enough from the peak, where the true loss vanishes and the false part does not.

The comparison can also be read as an angle. The true density of $2\times10^{10}$ cm⁻² eV⁻¹ corresponds to a phase signal of about $2/2.42\simeq0.8$ mrad at the terminals. To keep the false density below $10^9$ cm⁻² eV⁻¹ in this capacitor, the phase must be known to $1/24.2=0.041$ mrad.

### Recognising the error by its frequency dependence

A phase error that does not depend on frequency gives a false $G_p/\omega$ that is flat, provided $C_m$ is also constant. Real states of the kind treated here give a peak. At $x=0.1$ their loss function is $\ln(1.01)/0.2=0.050$, about 12% of its peak value. A floor that persists well below the peak frequency therefore suggests a constant phase error, but does not prove it. Traps inside the oxide, which exchange carriers by tunnelling and so have widely spread time constants, can give a floor that changes only slowly with frequency and looks flat over a limited range, and leakage adds a part that rises towards low frequency. Variations of the surface potential also broaden the peak: with a standard deviation of $2\,kT/q$, the loss at a twentieth of the peak frequency is still about half the peak value. Taking the height of a single point, without seeing the peak, discards this evidence.

Two other sources give a rising error instead. A series resistance $r$, in Ω cm², changes the admittance of a capacitor to

$$Y=\frac{j\omega C_m}{1+j\omega rC_m}\simeq j\omega C_m(1-j\omega rC_m),$$

so it acts as $\delta=\omega rC_m$. An uncompensated delay $t_d$ in the measured current gives $\delta=\omega t_d$. Either makes the false $G_p/\omega$ grow in proportion to frequency while $\delta$ is small.

At 63 kHz, 1 mrad corresponds to $r=5.1\times10^{-3}$ Ω cm². For a gate of $10^{-4}$ cm², whose capacitance is 50 pF, this is 51 Ω. The equivalent delay is 2.5 ns. With the same resistance or delay, the error at 630 kHz would be 10 mrad. Contacts, substrate and cables therefore deserve as much attention as the bridge itself.

### If 0.5 µF/cm² is the oxide capacitance

The figure of 0.5 µF/cm² may instead describe the oxide, which is then 6.9 nm thick. The estimate of $8\times10^9$ cm⁻² eV⁻¹ no longer applies in depletion, because the measured capacitance is lower there. For $10^{17}$ acceptors per cm³ and a band bending of 0.30 V, the depletion formula gives $C_s=0.174$ µF/cm², and the series relation gives $C_m=0.129$ µF/cm².

One milliradian then produces a raw false density of $2.0\times10^9$ cm⁻² eV⁻¹. The oxide correction multiplies it by $(0.174/0.129)^2\simeq1.8$, giving $3.6\times10^9$ cm⁻² eV⁻¹. This is between six and seven times less than in the 3 nm example. The difference comes mainly from the lighter doping, which widens the depletion layer and lowers $C_s$.

### How far the model holds for a real device

The 3 nm example lies roughly in the regime of a scaled transistor channel, and a well annealed Si/SiO₂ interface has a mid-gap density of very roughly $10^{10}$ to $10^{11}$ cm⁻² eV⁻¹. The false density is therefore comparable with the quantity sought near mid-gap. The bias of the example probes states about 0.25 eV below mid-gap, where the density is usually higher. One assumption that affects the result is a uniform surface potential. Fixed charges and dopant atoms make it vary from place to place, which spreads $\tau$ and flattens the peak. Averaging the loss function numerically over a Gaussian distribution of band bending raises $K$ to 3.1 for a standard deviation of $1\,kT/q$ and to 4.2 for $2\,kT/q$. If the analysis uses the latter value, the same phase error yields $2.42\times4.22/2.485=4.1$, in units of $10^{10}$ cm⁻² eV⁻¹.

Quantum confinement holds the carriers of an accumulation layer slightly away from the interface, so an oxide capacitance taken from accumulation data is too small. In depletion, where few carriers are at the surface, the oxide is not thickened in this way. If the analysis nevertheless uses an oxide that appears 0.4 nm too thick, with $C_m$ held fixed, this raises the corrected false density from $2.4\times10^{10}$ to $3.0\times10^{10}$ cm⁻² eV⁻¹.

Incomplete ionisation affects the frequency scale. For an isolated acceptor level 45 meV above the valence band, with degeneracy 4 and a rough band density of $3\times10^{19}$ cm⁻³, mass action leaves 55% of the bulk acceptors ionised. Repeating the space-charge integral with this occupancy, at the same $C_s$, lowers the peak frequency to 0.47 of its former value. This overstates the shift, because at such a doping the acceptors are not isolated and their effective binding energy is smaller. With 30 meV the factor would be 0.59. The false density at fixed $\delta$ and $C_m$ does not change.

Tunnelling through the oxide adds a genuine conductance. A rough estimate treats both electrodes as metals and sums the transmission over transverse wave numbers $k$:

$$G_t=\frac{2q^2}{h}\int\frac{d^2k}{(2\pi)^2}\,e^{-2t\sqrt{\kappa^2+k^2}}
=\frac{q^2}{\pi h}\,e^{-2\kappa t}\left(\frac{\kappa}{2t}+\frac1{4t^2}\right).$$

The integral follows from the substitution $s=\sqrt{\kappa^2+k^2}$, for which $k\,dk=s\,ds$. Here $t$ is the oxide thickness and $\kappa=\sqrt{2m\phi}/\hbar$, with a rough tunnelling mass $m$ of 0.4 electron masses. The oxide voltage is $Q/C_{ox}=0.33$ V. Half of it is subtracted from a rough barrier of 3.1 eV to give the mean barrier $\phi$.

The result is $4\times10^{-6}$ S/cm². The false conductance at the peak is $\omega C_m\delta=2.0\times10^{-4}$ S/cm², so tunnelling is about 2% of it if $G_t$ is taken to shunt the whole device, from gate to substrate. This is a generous estimate: 3.1 eV is the barrier seen from the conduction band, whereas the Fermi level at this silicon surface lies about 0.8 eV lower, in the gap. Raising the barrier by that amount reduces $G_t$ to about $6\times10^{-8}$ S/cm². Since $G_t$ does not depend on frequency in this estimate, it would equal the false conductance near 1.3 kHz with the lower barrier and near 20 Hz with the higher one. If $G_t$ instead shunts only the oxide, with the depletion layer in series, it reaches the terminals reduced by $(C_m/C_{ox})^2=0.19$; the 2% becomes 0.4% and the crossings move to about 240 Hz and 4 Hz. Below the crossing leakage would dominate, and its $G_t/\omega$ rises as $1/\omega$ towards low frequency, whereas a constant phase error gives a flat floor. The oxide field is 1.1 MV/cm, far below the roughly 10 MV/cm at which good thin oxides break down.
